# Surface Green's function of an isotropic half-space: the lost normal–tangential coupling

**Conventions.** The solid fills $z>0$ and $z$ points into it. It is linear, isotropic and static, with shear modulus $\mu$ and Poisson ratio $\nu<1/2$. A force per area $f_i$ acts on the surface $z=0$, so $\sigma_{iz}=-f_i$ there. Indices $a,b$ run over $x,y$. Fourier components multiply $e^{i\mathbf q\cdot\mathbf x}$, the inverse transform carries $d^2q/(2\pi)^2$, and $u_i(\mathbf q)=G_{ij}(\mathbf q)f_j(\mathbf q)$ at the surface, with $q=|\mathbf q|>0$.

**Problem.** A thick tungsten contact layer is modelled as an isotropic half-space with assumed $\mu=$ 160 GPa and $\nu=$ 0.28. Its surface stress is isotropic in the plane and striped,

$$\tau(x)=\tau_0+\tau_1\cos kx ,$$

with an assumed amplitude $\tau_1=$ 1 N/m and an assumed period $2\pi/k=$ 20 nm. The stress $\tau$ is prescribed, forces are balanced on the flat reference surface, and no other load acts. What is the height relief of the surface?

## Wrong attempt (do not use)

> **This attempt is wrong, and so is its answer.**
>
> 1. The surface stress pulls on the solid with $f_x=d\tau/dx=-k\tau_1\sin kx$ and $f_z=0$.
> 2. The diagonal response along $\mathbf q$ is $G_{xx}=(1-\nu)/(\mu k)$, so $u_x=-(1-\nu)(\tau_1/\mu)\sin kx$.
> 3. By reflection in the surface plane, tangential forces cause no normal displacement, so $G_{za}=0$.
> 4. Hence $u_z=0$: the surface stays flat, and the relief is zero.

## The symptom

Put this surface displacement back into the elastic equations and ask which forces it needs.

Take $x$ along $\mathbf q$. A decaying displacement in the $xz$ plane has the amplitudes

$$u_x=(A+Bqz)e^{-qz},\qquad u_z=i(C+Bqz)e^{-qz}.$$

The equilibrium equation $(1-2\nu)\nabla^2\mathbf u+\nabla(\nabla\cdot\mathbf u)=0$ requires

$$C=A+(3-4\nu)B .$$

Hooke's law at $z=0$ then gives

$$f_x=2\mu q\,[A+(1-2\nu)B],\qquad f_z=2i\mu q\,[A+2(1-\nu)B].$$

The flat surface of the wrong attempt has $C=0$, so $B=-A/(3-4\nu)$. With $q=k$ and $A=i(1-\nu)\tau_1/\mu$, it needs the normal force

$$f_z=-\frac{2(1-\nu)(1-2\nu)}{3-4\nu}\,k\tau_1\cos kx .$$

Its amplitude in the model is 0.106 GPa. The problem applies no normal force, so the attempt contradicts its own boundary condition. The minus sign means that an outward pull would be needed where $\tau$ is largest. Without that pull, the surface does not stay flat.

## The faulty line

The fault is in line 3. In an infinite isotropic solid, reflection in $z=0$ leaves the body and an in-plane force on that plane unchanged, but reverses $u_z$ there. This forces $u_z=0$ on the plane. The same reflection maps our half-space onto the empty side, so it is no symmetry of the problem and gives no reason to set $G_{za}=0$.

## Mended derivation

Solve the two force equations for $A$ and $B$:

$$B=-\frac{f_x+if_z}{2\mu q},\qquad A=\frac{2(1-\nu)f_x+i(1-2\nu)f_z}{2\mu q}.$$

At the surface $u_x=A$ and $u_z=i[A+(3-4\nu)B]$, hence

$$u_x=\frac{1-\nu}{\mu q}f_x+\frac{i(1-2\nu)}{2\mu q}f_z,\qquad
u_z=-\frac{i(1-2\nu)}{2\mu q}f_x+\frac{1-\nu}{\mu q}f_z .$$

The displacement perpendicular to both $\mathbf q$ and $z$ decouples. It is $u_y=f_y e^{-qz}/(\mu q)$, because $f_y=-\mu\,\partial_z u_y$ at $z=0$. For a general direction of $\mathbf q$ the pieces combine to

$$\boxed{G_{ab}=\frac{1}{\mu q}\left(\delta_{ab}-\nu\frac{q_aq_b}{q^2}\right),\quad
G_{zz}=\frac{1-\nu}{\mu q},\quad
G_{az}=-G_{za}=\frac{i(1-2\nu)q_a}{2\mu q^2}}$$

The coupling vanishes in the limit $\nu\to1/2$. For $\nu<1/2$ it must be kept.

For the stripes, $f_x$ has the amplitude $ik\tau_1$ and $f_z=0$. The factors of $k$ cancel in

$$u_z(x)=\frac{1-2\nu}{2\mu}\,\tau_1\cos kx .$$

Since $z$ points inward, the surface sinks where the tensile surface stress is largest. The relief from peak to valley is

$$\Delta h=\frac{(1-2\nu)\tau_1}{\mu}.$$

## The same result in real space

Let $\mathbf r$ run from a point force to the observation point on the surface, with $\hat{\mathbf r}=\mathbf r/r$. The angular integrals over $\mathbf q$ give Bessel functions:

- $1$ gives $2\pi J_0(qr)$.
- $q_a/q$ gives $2\pi i\,\hat r_aJ_1(qr)$.
- $2q_aq_b/q^2-\delta_{ab}$ gives $-2\pi(2\hat r_a\hat r_b-\delta_{ab})J_2(qr)$.

The radial integrals follow from

$$\int_0^\infty J_n(t)e^{-st}dt=\frac{(\sqrt{1+s^2}-s)^n}{\sqrt{1+s^2}}\;\to\;1\quad(s\to0^+).$$

The results are the Boussinesq–Cerruti surface fields:

$$G_{ab}(\mathbf r)=\frac{(1-\nu)\delta_{ab}+\nu\hat r_a\hat r_b}{2\pi\mu r},\quad
G_{zz}(\mathbf r)=\frac{1-\nu}{2\pi\mu r},\quad
G_{az}(\mathbf r)=-G_{za}(\mathbf r)=-\frac{(1-2\nu)\hat r_a}{4\pi\mu r}.$$

Now spread the force along the $y$ axis, with $F$ per unit length. Let it point along $z$ or along $x$, perpendicular to the line. Adding the point fields gives, for the displacement along the force,

$$u(x_1)-u(x_2)=\frac{(1-\nu)F}{\pi\mu}\ln\left|\frac{x_2}{x_1}\right| .$$

For a force along $x$, the term with $\hat r_x^2$ adds the same constant at every $x\neq0$ and cancels in the difference. With $E=2\mu(1+\nu)$,

$$u(x)=-\frac{2(1-\nu^2)F}{\pi E}\ln|x|+\text{const},$$

where the constant fixes the reference length in the logarithm.

The coupling also acts here. An inward normal line force shifts the surface sideways by

$$u_x=-\frac{(1-2\nu)F}{4\mu}\,\mathrm{sgn}\,x,$$

towards the line from both sides. Dropping $G_{az}$ would lose this shift.

## Size of the error

All numbers belong to the model layer with its assumed parameters.

| Quantity | Wrong attempt | Mended |
|---|---:|---:|
| Amplitude of $u_x$ (Å) | 0.0450 | 0.0450 |
| Amplitude of $u_z$ (Å) | 0 | 0.0138 |
| Relief $\Delta h$ (Å) | 0 | 0.0275 |

The attempt misses the whole relief of 0.0275 Å. Its in-plane displacement is right, because $f_z=0$ leaves $G_{xz}$ with nothing to act on. Relative to that in-plane amplitude, the lost normal amplitude is

$$\frac{1-2\nu}{2(1-\nu)}=$$ 0.306.

This ratio depends on $\nu$ alone, so changing the stripe period or the stress amplitude does not reduce it.